# How Frozen Donor Correlations Reduce Remote-Donor Scattering in Two-Dimensional Electron Gases: test program

```python
"""Remote-donor scattering of a two-dimensional electron gas.

Result under test: donor charges frozen at temperature T0 with structure factor
S(q) = q/(q+q0) multiply the TRANSPORT rate of random donors by 3/(2 q0 d), and the
single-particle rate by 1/(2 q0 d), when q0 d, k d and qs d are all large.
Symbols: d donor-channel distance, k Fermi wavevector, qs screening wavevector of the
channel, n density of charged donors, q0 = e^2 n/(2 eps kB T0), f charged fraction of
donors, gamma = e^2 sqrt(pi n)/(4 pi eps kB T0) coupling strength of the charges.
On random sites S is a thermal part plus a part pinned by the sites; both are simulated.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erfc

# Angular quadrature, with nodes crowded towards forward scattering
nodes, node_weights = np.polynomial.legendre.leggauss(400)
u = 0.5 * (nodes + 1)
theta = np.pi * u**3
theta_weights = 0.5 * node_weights * 3 * np.pi * u**2


def angular_integral(k, d, qs, structure, transport=True):
    """Integral over 0..pi of [1-cos] exp(-2qd) S(q)/(q+qs)^2."""
    q = 2 * k * np.sin(theta / 2)
    angle_factor = 2 * np.sin(theta / 2)**2 if transport else 1.0
    return np.sum(theta_weights * angle_factor * np.exp(-2 * q * d)
                  * structure(q) / (q + qs)**2)


def random_charges(q):
    return np.ones_like(q)


def debye_huckel(q0):
    return lambda q: q / (q + q0)


def channel_screened(q0, d, qs_freeze):
    """Donor charges whose repulsion is weakened by the mobile channel."""
    return lambda q: q / (q + q0 * (1 - np.exp(-2 * q * d) * qs_freeze / (q + qs_freeze)))


# ---- Monte Carlo of charges hopping among random donor sites, periodic unit cell
mode_vectors = np.array([(1, 0), (0, 1), (1, 1), (1, -1), (2, 0), (0, 2),
                         (2, 1), (1, 2), (2, -1), (1, -2)])
mode_q = 2 * np.pi * np.hypot(mode_vectors[:, 0], mode_vectors[:, 1])
shells = [slice(0, 2), slice(2, 4), slice(4, 6), slice(6, 10)]


def simulated_structure(n_sites, n_charges, gamma, sweeps, rng):
    """Total S and its pinned part |<sum exp(-iqR)>|^2/N for one set of random sites."""
    pos = rng.random((n_sites, 2))
    sep = pos[:, None, :] - pos[None, :, :]
    sep -= np.round(sep)
    r = np.hypot(sep[..., 0], sep[..., 1])
    np.fill_diagonal(r, 1.0)
    split = 6.0                                  # Ewald splitting parameter
    energy = erfc(split * r) / r
    m = np.array([(a, b) for a in range(-7, 8) for b in range(-7, 8) if (a, b) != (0, 0)])
    g = 2 * np.pi * np.hypot(m[:, 0], m[:, 1])
    g_weight = 2 * np.pi / g * erfc(g / (2 * split))
    phase = 2 * np.pi * pos @ m.T
    cos_part, sin_part = np.cos(phase), np.sin(phase)
    energy += (cos_part * g_weight) @ cos_part.T + (sin_part * g_weight) @ sin_part.T
    energy *= gamma / math.sqrt(math.pi * n_charges)
    np.fill_diagonal(energy, 0.0)
    occupied = list(range(n_charges))
    empty = list(range(n_charges, n_sites))
    potential = energy[:, :n_charges].sum(axis=1)
    waves = np.exp(-2j * np.pi * pos @ mode_vectors.T)
    total = np.zeros(len(mode_vectors))
    # averages over two successive halves: their product carries no squared noise
    half_sum = np.zeros((2, len(mode_vectors)), dtype=complex)
    half_count = [0, 0]
    for sweep in range(sweeps):
        pick_from = rng.integers(0, n_charges, n_charges).tolist()
        pick_to = rng.integers(0, n_sites - n_charges, n_charges).tolist()
        thresholds = (-np.log(1.0 - rng.random(n_charges))).tolist()
        for a, b, threshold in zip(pick_from, pick_to, thresholds):
            i, j = occupied[a], empty[b]
            if potential[j] - potential[i] - energy[i, j] <= threshold:
                potential += energy[j]
                potential -= energy[i]
                occupied[a], empty[b] = j, i
        if sweep >= sweeps // 5:
            wave = waves[occupied].sum(axis=0)
            total += np.abs(wave)**2 / n_charges
            half = 0 if sweep < 0.6 * sweeps else 1
            half_sum[half] += wave
            half_count[half] += 1
    first, second = half_sum[0] / half_count[0], half_sum[1] / half_count[1]
    pinned = np.real(first * np.conj(second)) / n_charges
    return total / sum(half_count), pinned


def q0_over_q(n_charges, gamma):
    return 2 * np.pi * n_charges * gamma / math.sqrt(math.pi * n_charges) / mode_q


def disordered_sites(a, f):
    """Linear-response S for random sites with charged fraction f, a = q0/q."""
    return (1 - f) / (1 + (1 - f) * a) + f / (1 + (1 - f) * a)**2


rng = np.random.default_rng(7)

# Debye-Huckel law: weak coupling, few charges on many sites
runs = [simulated_structure(1000, 100, 0.2, 1000, rng)[0] for _ in range(4)]
a_weak = q0_over_q(100, 0.2)
weak_mc = np.mean(runs, axis=0)
weak_dh = 1 / (1 + a_weak)
weak_ratio = [np.mean(weak_mc[s] / weak_dh[s]) for s in shells]
# about 2-3 % sampling noise per shell
assert max(abs(x - 1) for x in weak_ratio) < 0.12, weak_ratio

# Site disorder: most donors charged, many sets of sites
runs = [simulated_structure(125, 100, 0.2, 80, rng)[0] for _ in range(40)]
crowded_mc = np.mean(runs, axis=0)
crowded_ratio = np.mean(crowded_mc / disordered_sites(a_weak, 0.8))
crowded_dh_ratio = np.mean(crowded_mc / weak_dh)
# about 4 % noise from the choice of sites
assert abs(crowded_ratio - 1) < 0.15, crowded_ratio

# ---- Potential of a donor sheet beside a screening sheet, by finite differences
q_t, qs_t, d_t, h = 0.5, 1.3, 2.0, 0.01
points, channel, donor = 4201, 2000, 2200
bands = np.zeros((3, points))
bands[0, 1:] = bands[2, :-1] = -1 / h**2
bands[1] = 2 / h**2 + q_t**2
bands[1, channel] += 2 * qs_t / h
source = np.zeros(points)
source[donor] = 1 / h
phi = solve_banded((1, 1), bands, source)
at_channel = np.exp(-q_t * d_t) / (2 * (q_t + qs_t))
at_donor = (1 - np.exp(-2 * q_t * d_t) * qs_t / (q_t + qs_t)) / (2 * q_t)
assert abs(phi[channel] / at_channel - 1) < 1e-3
assert abs(phi[donor] / at_donor - 1) < 1e-3

# ---- Golden rule: sum over final momenta in a thin energy shell (hbar = m = k = 1)
step, half_width = 0.002, 0.02
axis = np.arange(-1.06, 1.06, step) + 0.0007
kx, ky = np.meshgrid(axis, axis)
in_shell = np.abs((kx**2 + ky**2) / 2 - 0.5) < half_width
kx, ky = kx[in_shell], ky[in_shell]
q_shell = np.hypot(kx - 1, ky)
summand = (1 - kx / np.hypot(kx, ky)) * np.exp(-2 * q_shell) / (q_shell + 0.8)**2
direct_rate = 2 * np.pi * summand.sum() * step**2 / (4 * np.pi**2) / (2 * half_width)
formula_rate = angular_integral(1.0, 1.0, 0.8, random_charges) / np.pi
assert abs(direct_rate / formula_rate - 1) < 0.01

# ---- Limit of large q0 d, from the full angular integrals (d = 1)
k_l, qs_l, q0_l = 300.0, 1e4, 1e3
limit = {}
for transport in (True, False):
    base = angular_integral(k_l, 1.0, qs_l, random_charges, transport)
    corr = angular_integral(k_l, 1.0, qs_l, debye_huckel(q0_l), transport)
    metal = angular_integral(k_l, 1.0, qs_l, channel_screened(q0_l, 1.0, 1e7), transport)
    limit[transport] = (corr / base * q0_l, metal / corr)
assert abs(limit[True][0] / 1.5 - 1) < 0.005
assert abs(limit[False][0] / 0.5 - 1) < 0.005
assert abs(limit[True][1] / (np.pi**4 / 90) - 1) < 0.01
assert abs(limit[False][1] / (np.pi**2 / 6) - 1) < 0.01


def small_angle_factor(x, power):
    """Correlated over random rate; power 2 transport, power 0 single-particle."""
    value = quad(lambda t: t**(power + 1) * np.exp(-t) / (t + 2 * x), 0, np.inf,
                 epsabs=1e-13, epsrel=1e-10)[0]
    return value / math.factorial(power)


for x in (0.3, 3.0, 30.0, 300.0):
    assert 3 / (2 * x + 4) < small_angle_factor(x, 2) < 3 / (2 * x + 3)
    assert 1 / (2 * x + 2) < small_angle_factor(x, 0) < 1 / (2 * x + 1)

# ---- Worked example, SI units inside
e, hbar, kB = const.e, const.hbar, const.k
mass_ratio, permittivity_ratio = 0.07, 13.0
mass, eps = mass_ratio * const.m_e, permittivity_ratio * const.epsilon_0
n_electrons, n_donor, n_site = 3e15, 1e16, 2e16
d, T_freeze, T_use = 40e-9, 100.0, 4.0
thickness, n_background = 4e-9, 1e20
k = math.sqrt(2 * np.pi * n_electrons)
qs = mass * e**2 / (2 * np.pi * eps * hbar**2)
q0 = e**2 * n_donor / (2 * eps * kB * T_freeze)
gamma = e**2 * math.sqrt(np.pi * n_donor) / (4 * np.pi * eps * kB * T_freeze)
fermi_energy = (hbar * k)**2 / (2 * mass)


def rate(structure, transport=True, density=n_donor):
    prefactor = mass * density / (np.pi * hbar**3) * (e**2 / (2 * eps))**2
    return prefactor * angular_integral(k, d, qs, structure, transport)


def mobility(scattering_rate):
    return e / (mass * scattering_rate) * 1e4      # cm2/Vs


dh = debye_huckel(q0)
rate_random, rate_corr = rate(random_charges), rate(dh)
single_random, single_corr = rate(random_charges, False), rate(dh, False)
factor_full = rate_corr / rate_random
mu_lead_random = 8 * e * (k * d)**3 / (np.pi * hbar * n_donor) * 1e4
mu_lead_corr = 8 * e**3 * k**3 * d**4 / (3 * np.pi * hbar * eps * kB * T_freeze) * 1e4

# The leading mobilities against the full integral in their own limit
k_big, qs_big = 300 / d, 1e4 / d
limit_rate = (np.pi**2 * hbar**4 / mass**2 * qs_big**2 * mass * n_donor / (np.pi * hbar**3)
              * angular_integral(k_big, d, qs_big, random_charges))
assert abs(limit_rate / (np.pi * hbar * n_donor / (8 * mass * (k_big * d)**3)) - 1) < 0.005
assert abs(mu_lead_corr / mu_lead_random * 3 / (2 * q0 * d) - 1) < 1e-9

rate_double = rate(debye_huckel(2 * q0), density=2 * n_donor)
assert abs(rate_double / rate_corr - 1) < 0.08

# Simulation at the example's own coupling and charged fraction
cell_charges = 200
cell_sites = round(cell_charges * n_site / n_donor)
a_example = q0_over_q(cell_charges, gamma)
runs = np.array([simulated_structure(cell_sites, cell_charges, gamma, 300, rng)
                 for _ in range(16)])
total_runs, pinned_runs = runs[:, 0], runs[:, 1]
relative = total_runs * (1 + a_example)
shell_runs = np.array([relative[:, s].mean(axis=1) for s in shells])
shell_ratio = shell_runs.mean(axis=1)
shell_error = shell_runs.std(axis=1, ddof=1) / math.sqrt(len(runs))
shell_q = np.array([mode_q[s][0] for s in shells]) * math.sqrt(n_donor / cell_charges)
thermal = (total_runs - pinned_runs).mean(axis=0)
pinned = pinned_runs.mean(axis=0)
thermal_law = np.array([np.mean((thermal * a_example)[s]) for s in shells])
pinned_share = np.array([pinned[s].mean() / (thermal + pinned)[s].mean() for s in shells])
# finite wavevector leaves a correction of order q/q0 times a number of order one to five
assert abs(thermal_law[0] - 1) < 0.3, thermal_law

# Same charges and coupling on four times as many sites: the pinned part must shrink
sparse_sites = 4 * cell_sites
sparse = np.array([simulated_structure(sparse_sites, cell_charges, gamma, 200, rng)
                   for _ in range(5)]).mean(axis=0)
sparse_ratio = np.mean((sparse[0] * (1 + a_example))[shells[0]])
pinned_reduction = sparse[1].mean() / pinned.mean()
assert pinned_reduction < 0.5, pinned_reduction
# coupling is not weak: Debye-Huckel is asked only to hold within 40 %
assert abs(sparse_ratio - 1) < 0.4, sparse_ratio


def simulated_law(ratio_at_zero):
    """Simulated S, with an assumed ratio to Debye-Huckel at zero wavevector."""
    return lambda q: dh(q) * np.interp(q, np.r_[0, shell_q],
                                       np.r_[ratio_at_zero, shell_ratio])


rate_simulated = rate(simulated_law(1.0))
rate_simulated_flat = rate(simulated_law(shell_ratio[0]))
qs_freeze = qs * (1 - math.exp(-fermi_energy / (kB * T_freeze)))
screened = channel_screened(q0, d, qs_freeze)
factor_screened = rate(screened) / rate_random
single_screened = rate(screened, False) / single_random


def smear(q):
    return np.exp((q * thickness)**2)


factor_thick = rate(lambda q: dh(q) * smear(q)) / rate(smear)
thick_rate_change = rate(lambda q: dh(q) * smear(q)) / rate_corr - 1
q_angle = 2 * k * np.sin(theta / 2)
rate_background = (mass * n_background / (np.pi * hbar**3) * (e**2 / (2 * eps))**2
                   * np.sum(theta_weights * 2 * np.sin(theta / 2)**2
                            / (q_angle * (q_angle + qs)**2)))


def rms_potential(structure):
    integral = quad(lambda t: t * np.exp(-2 * t) * structure(t / d) / (t / d + qs)**2,
                    0, 40)[0] / d**2
    return e**2 / (2 * eps) * math.sqrt(n_donor * integral / (2 * np.pi)) / e * 1e3


meV = 1e-3 * e
print(f"simulated S / Debye-Huckel, weak coupling: {min(weak_ratio):.3f} to {max(weak_ratio):.3f}")
print(f"f=0.8: simulated S / site-disorder formula: {crowded_ratio:.3f}")
print(f"f=0.8: simulated S / Debye-Huckel: {crowded_dh_ratio:.3f}")
print(f"limit of q0 d x transport factor: {limit[True][0]:.4f}")
print(f"limit of q0 d x single-particle factor: {limit[False][0]:.4f}")
print(f"metallic channel, extra transport factor: {limit[True][1]:.4f}")
print(f"metallic channel, extra single-particle factor: {limit[False][1]:.4f}")
print(f"effective mass: {mass_ratio} m_e; relative permittivity: {permittivity_ratio}")
print(f"electron density: {n_electrons*1e-4:.1e} cm^-2")
print(f"charged donors: {n_donor*1e-4:.1e} cm^-2; donor sites: {n_site*1e-4:.1e} cm^-2")
print(f"distance d: {d*1e9:.0f} nm; freezing temperature: {T_freeze:.0f} K")
print(f"Fermi wavevector k: {k*1e-9:.4f} nm^-1; k d: {k*d:.2f}")
print(f"screening wavevector qs: {qs*1e-9:.4f} nm^-1; qs d: {qs*d:.2f}")
print(f"correlation wavevector q0: {q0*1e-9:.4f} nm^-1; q0 d: {q0*d:.2f}")
print(f"Fermi energy: {fermi_energy/meV:.2f} meV; coupling gamma: {gamma:.2f}")
print(f"transport factor 3/(2 q0 d): {3/(2*q0*d):.4f}")
print(f"transport factor, small-angle integral: {small_angle_factor(q0*d, 2):.4f}")
print(f"bounds on it: {3/(2*q0*d+4):.4f} and {3/(2*q0*d+3):.4f}")
print(f"transport factor, full angular integral: {factor_full:.4f}")
print(f"single-particle factor 1/(2 q0 d): {1/(2*q0*d):.4f}")
print(f"single-particle factor, full integral: {single_corr/single_random:.4f}")
print(f"mobility, random, leading: {mu_lead_random:.3e} cm2/Vs")
print(f"mobility, random, full: {mobility(rate_random):.3e} cm2/Vs")
print(f"mobility, correlated, leading: {mu_lead_corr:.3e} cm2/Vs")
print(f"mobility, correlated, full: {mobility(rate_corr):.3e} cm2/Vs")
print(f"mobility, correlated, full, donors doubled: {mobility(rate_double):.3e} cm2/Vs")
print(f"single-particle/transport rate, random, full: {single_random/rate_random:.1f}")
print(f"single-particle/transport rate, correlated, full: {single_corr/rate_corr:.1f}")
print(f"(2kd)^2: {(2*k*d)**2:.1f}; (2kd)^2/3: {(2*k*d)**2/3:.1f}")
for q_value, ratio, error in zip(shell_q, shell_ratio, shell_error):
    print(f"example, q d = {q_value*d:.2f}: simulated S / Debye-Huckel {ratio:.2f} +- {error:.2f}")
print("thermal part of S / (q/q0), same q d:", *[f"{x:.2f}" for x in thermal_law])
print("pinned share of S, same q d:", *[f"{x:.2f}" for x in pinned_share])
print(f"sites x4, q d = {shell_q[0]*d:.2f}: simulated S / Debye-Huckel {sparse_ratio:.2f}")
print(f"sites x4: pinned part relative to example: {pinned_reduction:.2f}")
print(f"transport factor with simulated S: {rate_simulated/rate_random:.4f}")
print(f"same, ratio held constant towards q=0: {rate_simulated_flat/rate_random:.4f}")
print(f"mobility with simulated S: {mobility(rate_simulated):.3e} cm2/Vs")
print(f"channel screening wavevector at freezing: {qs_freeze*1e-9:.4f} nm^-1")
print(f"transport factor with channel screening: {factor_screened:.4f}")
print(f"single-particle factor with channel screening: {single_screened:.4f}")
print(f"rms channel thickness: {thickness*1e9:.0f} nm; factor with only the donor potential smeared: {factor_thick:.4f}")
print(f"change of correlated rate by smearing the donor potential alone, channel screening kept at zero thickness: {100*thick_rate_change:.1f} %")
print(f"background impurities: {n_background*1e-6:.1e} cm^-3")
print(f"mobility from background alone: {mobility(rate_background):.3e} cm2/Vs")
print(f"mobility, correlated donors + background: {mobility(rate_corr+rate_background):.3e} cm2/Vs")
print(f"mobility, random donors + background: {mobility(rate_random+rate_background):.3e} cm2/Vs")
print(f"kB T / Fermi energy at {T_use:.0f} K: {kB*T_use/fermi_energy:.4f}")
print(f"rms potential, random charges: {rms_potential(lambda q: 1.0):.3f} meV")
print(f"rms potential, correlated charges: {rms_potential(dh):.3f} meV")
print("no test failed")
```

Output:

```
simulated S / Debye-Huckel, weak coupling: 1.015 to 1.048
f=0.8: simulated S / site-disorder formula: 0.994
f=0.8: simulated S / Debye-Huckel: 1.335
limit of q0 d x transport factor: 1.4969
limit of q0 d x single-particle factor: 0.4995
metallic channel, extra transport factor: 1.0823
metallic channel, extra single-particle factor: 1.6450
effective mass: 0.07 m_e; relative permittivity: 13.0
electron density: 3.0e+11 cm^-2
charged donors: 1.0e+12 cm^-2; donor sites: 2.0e+12 cm^-2
distance d: 40 nm; freezing temperature: 100 K
Fermi wavevector k: 0.1373 nm^-1; k d: 5.49
screening wavevector qs: 0.2035 nm^-1; qs d: 8.14
correlation wavevector q0: 0.8076 nm^-1; q0 d: 32.31
Fermi energy: 10.26 meV; coupling gamma: 2.28
transport factor 3/(2 q0 d): 0.0464
transport factor, small-angle integral: 0.0438
bounds on it: 0.0437 and 0.0444
transport factor, full angular integral: 0.0402
single-particle factor 1/(2 q0 d): 0.0155
single-particle factor, full integral: 0.0136
mobility, random, leading: 6.408e+05 cm2/Vs
mobility, random, full: 8.699e+05 cm2/Vs
mobility, correlated, leading: 1.380e+07 cm2/Vs
mobility, correlated, full: 2.163e+07 cm2/Vs
mobility, correlated, full, donors doubled: 2.106e+07 cm2/Vs
single-particle/transport rate, random, full: 146.9
single-particle/transport rate, correlated, full: 49.7
(2kd)^2: 120.6; (2kd)^2/3: 40.2
example, q d = 1.78: simulated S / Debye-Huckel 1.42 +- 0.10
example, q d = 2.51: simulated S / Debye-Huckel 1.59 +- 0.11
example, q d = 3.55: simulated S / Debye-Huckel 1.55 +- 0.13
example, q d = 3.97: simulated S / Debye-Huckel 1.65 +- 0.12
thermal part of S / (q/q0), same q d: 0.93 0.87 0.83 0.80
pinned share of S, same q d: 0.31 0.42 0.41 0.46
sites x4, q d = 1.78: simulated S / Debye-Huckel 1.11
sites x4: pinned part relative to example: 0.04
transport factor with simulated S: 0.0560
same, ratio held constant towards q=0: 0.0592
mobility with simulated S: 1.553e+07 cm2/Vs
channel screening wavevector at freezing: 0.1416 nm^-1
transport factor with channel screening: 0.0436
single-particle factor with channel screening: 0.0226
rms channel thickness: 4 nm; factor with only the donor potential smeared: 0.0409
change of correlated rate by smearing the donor potential alone, channel screening kept at zero thickness: 4.3 %
background impurities: 1.0e+14 cm^-3
mobility from background alone: 1.289e+07 cm2/Vs
mobility, correlated donors + background: 8.077e+06 cm2/Vs
mobility, random donors + background: 8.149e+05 cm2/Vs
kB T / Fermi energy at 4 K: 0.0336
rms potential, random charges: 1.531 meV
rms potential, correlated charges: 0.251 meV
no test failed
```
